\section*{A Mott charge gap does not require magnetic order}

\section{One electron on one site}

Take a single orbital that can hold two electrons of opposite spin. Two electrons in it repel with energy $U>0$, and electrons are exchanged with a reservoir at chemical potential $\mu$. Measured relative to the reservoir, the energies with zero, one and two electrons are
\begin{equation}
E_0=0,\qquad E_1=-\mu,\qquad E_2=U-2\mu .
\end{equation}
Start with one electron. Adding a second requires $E_2-E_1=U-\mu$. The electron already present can be removed from a level at $E_1-E_0=-\mu$. The separation of these two levels is
\begin{equation}
\Delta=(E_2-E_1)-(E_1-E_0)=E_2+E_0-2E_1=U .
\end{equation}
The first electron may point up or down, and nobody need know which: $E_1$ is the same. A large collection of such sites, each with one electron of random spin, therefore has the gap $U$ and no magnetic order.

The opposing belief is that a material with one electron per site can be insulating only if its spins order. It has a serious argument behind it, which deserves to be followed to the point where it breaks.

\section{Why order seems necessary}

In band theory each level holds two electrons. One electron per cell half fills a band, and a half-filled band conducts. Magnetic order offers an escape: if up and down electrons feel different potentials, levels split and a gap can open. Static mean field makes this quantitative, and a single site shows how.

Set $\mu=U/2$, which gives one electron on average at every temperature because then $E_0=E_2$. Mean field treats the two spin occupations as independent,
\begin{equation}
n_\uparrow=\frac{1+m}{2},\qquad n_\downarrow=\frac{1-m}{2},
\end{equation}
where $m$ is the moment. The mean energy is then
\begin{equation}
\mathcal E=Un_\uparrow n_\downarrow-\mu(n_\uparrow+n_\downarrow)
=\frac U4(1-m^2)-\frac U2=-\frac U4-\frac{Um^2}{4}.
\end{equation}
The level of spin $\sigma$ is the change of $\mathcal E$ with its occupation, $\varepsilon_\sigma=\partial\mathcal E/\partial n_\sigma=Un_{-\sigma}-\mu$, so
\begin{equation}
\varepsilon_\uparrow=-\frac{Um}{2},\qquad
\varepsilon_\downarrow=+\frac{Um}{2},\qquad
\Delta_{\rm MF}=U|m| .
\end{equation}
Here the gap really is tied to the moment. To find $m$ at temperature $T$, add the entropy term. Since $n_\downarrow=1-n_\uparrow$, both spin levels have the same entropy, and the free energy is
\begin{equation}
F=\mathcal E+2k_BT\left[\frac{1+m}{2}\ln\frac{1+m}{2}
+\frac{1-m}{2}\ln\frac{1-m}{2}\right].
\end{equation}
On differentiating, the constants produced by the two logarithms cancel:
\begin{equation}
\frac{dF}{dm}=-\frac{Um}{2}+k_BT\ln\frac{1+m}{1-m}=0 .
\end{equation}
The logarithm equals $2\,\mathrm{artanh}\,m$, hence
\begin{equation}
m=\tanh\frac{Um}{4k_BT}.
\end{equation}
The right side starts with slope $U/4k_BT$ and bends downward for $m>0$. A nonzero solution exists only if that slope exceeds one. Mean field thus predicts that moment and gap vanish together at $k_BT=U/4$.

For $U=4$ eV this temperature is 11\,605 K. At nine tenths of it, numerical minimization of $F$ gives $m=0.525$ and a gap of 2.10 eV. At low temperature $m\to1$ and the mean-field gap is $U$, the correct value. That success is what makes the argument persuasive.

Even within mean field, however, the gap needs a static moment on each site, not an ordered pattern. Isolated sites may have their moments in random directions and keep the same level splitting. The remaining question is whether the static moment is needed either.

\section{Any spin state has the same gap}

Now take $N$ isolated sites,
\begin{equation}
K=\sum_i\left[Un_{i\uparrow}n_{i\downarrow}
-\mu(n_{i\uparrow}+n_{i\downarrow})\right],
\end{equation}
with $n_{i\sigma}=c_{i\sigma}^\dagger c_{i\sigma}$. Let $|\psi\rangle$ be any state with one electron on every site. It may be ferromagnetic, alternating, or an entangled superposition of all $2^N$ spin arrangements. Each arrangement has energy $-N\mu$, so $K|\psi\rangle=E|\psi\rangle$ with $E=-N\mu$.

Removing an electron lowers $n_{i\sigma}$ by one, which gives $[n_{i\sigma},c_{i\sigma}]=-c_{i\sigma}$. The other number operators commute with $c_{i\sigma}$. Therefore
\begin{equation}
[K,c_{i\sigma}]=\mu c_{i\sigma}-Un_{i,-\sigma}c_{i\sigma}.
\end{equation}
Acting on $|\psi\rangle$, $c_{i\sigma}$ keeps only the arrangements in which site $i$ holds spin $\sigma$. These have no electron of spin $-\sigma$ there, so the last term vanishes:
\begin{equation}
Kc_{i\sigma}|\psi\rangle=(E+\mu)c_{i\sigma}|\psi\rangle .
\end{equation}
For addition the commutator has the opposite sign,
\begin{equation}
[K,c_{i\sigma}^\dagger]=-\mu c_{i\sigma}^\dagger
+Un_{i,-\sigma}c_{i\sigma}^\dagger .
\end{equation}
The Pauli principle now keeps only arrangements in which site $i$ holds spin $-\sigma$, so $n_{i,-\sigma}=1$ and
\begin{equation}
Kc_{i\sigma}^\dagger|\psi\rangle
=(E+U-\mu)c_{i\sigma}^\dagger|\psi\rangle .
\end{equation}
Removal lies at $\omega=-\mu$ and addition at $\omega=U-\mu$, where $\omega$ is measured from the chemical potential. The gap is $U$ for every such $|\psi\rangle$, and hence for every statistical mixture of them.

The spin state enters through the weights, which are the squared norms of the two resulting vectors:
\begin{equation}
\|c_{i\sigma}\psi\|^2=\langle n_{i\sigma}\rangle,\qquad
\|c_{i\sigma}^\dagger\psi\|^2=1-\langle n_{i\sigma}\rangle .
\end{equation}
In an up-polarized ferromagnet, an up electron can only be removed and a down electron can only be added. In a random mixture each spin has weight one half at both energies. Order redistributes spectral weight between the spins; it does not create the separation.

\section{The thermal state is disordered}

At $\mu=U/2$ the empty and doubly occupied states have energy zero, and the two singly occupied states have energy $-U/2$. With $\beta=1/k_BT$, the partition function of one site is
\begin{equation}
Z=2+2e^{\beta U/2},
\end{equation}
and the probability of double occupancy is
\begin{equation}
d=\frac1Z=\frac{1}{2(1+e^{\beta U/2})}.
\end{equation}
The site is empty with the same probability $d$, and holds each spin with probability $p=(1-2d)/2$. Up and down are equally likely, so the mean spin is zero. Since $K$ is a sum over sites, the density matrix is a product over sites, and
\begin{equation}
\langle\mathbf S_i\cdot\mathbf S_j\rangle
=\langle\mathbf S_i\rangle\cdot\langle\mathbf S_j\rangle=0,
\qquad i\ne j .
\end{equation}
When $k_BT\ll U$, $d$ is negligible and two equally likely states remain. The entropy is $k_B\ln2$ per site, the largest value that a spin one-half can have.

No order does not mean no moments. In units of $\hbar$, $S_z=(n_\uparrow-n_\downarrow)/2$. Because $n_\sigma^2=n_\sigma$,
\begin{equation}
\langle S_z^2\rangle=\frac{\langle n_\uparrow+n_\downarrow
-2n_\uparrow n_\downarrow\rangle}{4}=\frac{1-2d}{4}.
\end{equation}
Each site carries a nearly full spin that points nowhere in particular. A magnetic field reveals it. Adding $-h(n_\uparrow-n_\downarrow)$, with $h=\mu_BB$, gives
\begin{equation}
m=\frac{2e^{\beta U/2}\sinh\beta h}{2+2e^{\beta U/2}\cosh\beta h},
\qquad
\left.\frac{dm}{dh}\right|_{h=0}=\frac{1-2d}{k_BT}.
\end{equation}
This is the Curie response of free spins. At 300 K a field of 1 T produces $m=0.0022$, so the spins are almost completely unaligned.

\section{What mean field leaves out}

The same site can now be examined at any temperature. For one spin direction, the level at $-U/2$ receives weight $p$ from removing a lone electron and $d$ from filling an empty site. The level at $+U/2$ receives $p$ from adding to a site with the opposite spin and $d$ from removing an electron from a full site. Each total is $p+d=1/2$, whatever the temperature. The Green's function is therefore
\begin{equation}
G(\omega)=\frac12\left[\frac1{\omega+U/2}
+\frac1{\omega-U/2}\right]=\frac{\omega}{\omega^2-U^2/4}.
\end{equation}
Define the self-energy by $G^{-1}=\omega+\mu-\Sigma$. Since $G^{-1}=\omega-U^2/4\omega$,
\begin{equation}
\Sigma(\omega)=\frac U2+\frac{U^2}{4\omega}.
\end{equation}
Nonmagnetic mean field keeps the constant $U/2$ and drops the second term. It then has $G=1/\omega$, a level at the chemical potential and no gap. The missing term is the same for both spins and diverges at $\omega=0$, where it splits that level in two. A static potential must distinguish the spins to do this; a frequency-dependent self-energy need not.

A number decides between the two descriptions. For $U=4$ eV, mean field closes the gap at $k_BT=1$ eV. At that temperature the true levels are still 4 eV apart, each with weight one half. What has changed is their character: $d=0.060$, so about 12\% of the upper level's weight now comes from removal. At such temperatures the levels remain separated, but a strict threshold between removal and addition no longer exists. That threshold belongs to the singly occupied states, which dominate when $k_BT\ll U$. No solid is meant at 11\,605 K; the comparison concerns two treatments of one model.

\section{When electrons can hop}

Real sites are coupled. Let an electron hop between neighbours with amplitude $t\ll U$. On two sites with parallel spins, hopping is blocked by the Pauli principle and the energy shift is zero. The singlet can mix with the even combination of the two doubly occupied configurations, which costs $U$. Each state has two components with amplitudes of magnitude $1/\sqrt2$, and the four hopping terms add to a coupling of magnitude $4t/2=2t$. The lower eigenvalue of the resulting two-by-two matrix is
\begin{equation}
E_s=\frac{U-\sqrt{U^2+16t^2}}2\simeq-\frac{4t^2}{U}.
\end{equation}
This is an antiferromagnetic exchange $J\mathbf S_1\cdot\mathbf S_2$ with $J\simeq4t^2/U$, up to a constant. Hopping lifts the spin degeneracy, so a lattice may order at low temperature. Complete disorder down to low temperature requires $t\to0$ to be taken before $T\to0$.

The charge gap has a different scale. Consider one hole among singly occupied sites with $z$ neighbours each. From any configuration the hole can move in $z$ ways, each with amplitude of magnitude $t$. In an eigenvector of energy $\lambda$, look at the component $x$ of largest magnitude: the eigenvalue equation gives $|\lambda||x|\le zt|x|$. Hopping thus lowers the hole energy by at most $zt$, whatever the spins do. The same holds for a doubly occupied site, so to first order in $t$
\begin{equation}
\Delta\ge U-2zt .
\end{equation}
This is a bound, not an estimate of the gap. It is informative only when the right side is positive.

A ring of four sites shows both scales at work. Take $U=4$ eV and $t=0.10$ eV, so $J=0.010$ eV, and diagonalize the Hamiltonian numerically. The gap is read from spectral lines of weight above $10^{-6}$:
\begin{center}
\begin{tabular}{lcc}
 & 5 K & 300 K\\
gap (eV) & 3.69 & 3.60\\
neighbour $\langle\mathbf S_i\cdot\mathbf S_j\rangle/\hbar^2$ & $-0.498$ & $-0.078$
\end{tabular}
\end{center}
The spin correlation falls by a factor of about six, while the gap falls by 0.09 eV, or 2.4\% of its value at 5 K. A four-site ring has no ordering transition, so this compares strong with weak correlation rather than an ordered with a disordered phase. The 5 K entry counts only lines above the weight cutoff; the ground-state difference $E_5+E_3-2E_4$ is 3.66 eV. The values also depend on size: a six-site ring gives 3.63 eV at 5 K and 3.56 eV at 300 K. The small relative change is common to both rings.

The value 3.60 eV can be understood. At 300 K the fully polarized states of the ring are thermally populated. Remove one electron from such a state and the hole moves freely, with lowest energy $-2t$. This gives a removal line at $-U/2+2t$, and particle-hole symmetry gives an addition line at $U/2-2t$. Their separation is $U-4t=3.60$ eV, which is also the first-order bound for $z=2$. These lines are the innermost because on four sites, at this $U/t$, the polarized state is the lowest with three electrons. On six sites it is not the lowest one-hole state, and higher-order terms put the 300 K gap 0.04 eV below $U-4t$.

The weak correlation follows from high-temperature expansion. To first order in $\beta J$, only the bond itself contributes to its average, because the trace of a product of two different bonds vanishes. The operator $\mathbf S_i\cdot\mathbf S_j$ is $1/4$ in three states and $-3/4$ in one, so its mean square is $(3/16+9/16)/4=3/16$ and
\begin{equation}
\langle\mathbf S_i\cdot\mathbf S_j\rangle\simeq-\frac{3J}{16k_BT}.
\end{equation}
At 300 K, where $k_BT=0.0259$ eV, this is $-0.073$, close to the ring's $-0.078$.

\section{Numbers for a narrow-band oxide}

The values $U=4$ eV and $t=0.10$ eV lie in the rough regime of narrow-band oxides of the early $3d$ metals. Give each site six neighbours at 0.4 nm. For spins in a mean exchange field, the average spin obeys $s=\frac12\tanh(zJs/2k_BT)$. Expanding for small $s$ gives ordering at $k_BT=zJ/4=0.015$ eV, or 174 K. At 300 K this estimate puts the spins in their disordered phase. The charge gap is nevertheless at least
\begin{equation}
U-2zt=4.0-2(6)(0.10)=2.8\ \text{eV}
\end{equation}
to first order. Second-order shifts may have either sign, and $z^2t^2/U=0.09$ eV gives only their rough size: on the small rings above, where $z^2t^2/U=0.01$ eV, they reached $+0.06$ and $-0.04$ eV. To first order, bandwidth can thus remove up to 1.2 eV from the isolated-site value of 4 eV.

Other neglected effects act differently. A repulsion $V$ between neighbours shifts addition and removal by the same $zV$, because every neighbour holds one electron. Their separation stays 4 eV. An empty site next to a full one is cheaper, since their charges attract: it costs $U-V$. With relative permittivity 10, $V=0.36$ eV and the pair costs 3.64 eV.

Many $3d$ ions have several active orbitals. Take two orbitals with Hund coupling $J_H$, now with two electrons per site. With parallel spins these have energy $U-3J_H$. A third fills one orbital; the three pair energies are $U$, $U-2J_H$ and $U-3J_H$, with sum $3U-5J_H$. Taking the one-electron energy as zero,
\begin{equation}
\Delta=(3U-5J_H)-2(U-3J_H)=U+J_H .
\end{equation}
For $J_H=0.7$ eV the gap rises to 4.7 eV. The rise belongs to this filling. With one electron per site in the same two orbitals, an added electron can enter the empty orbital with parallel spin, and the gap falls to $U-3J_H=1.9$ eV. The exchange changes too: two such sites have a ground state with parallel spins, so the antiferromagnetic $J$ and the 174 K above belong to the one-orbital model.

In real oxides two assumptions often fail. Several metal orbitals are usually active, which is important for the early $3d$ metals, as the drop to 1.9 eV shows. Oxygen orbitals can matter too, above all for the late $3d$ metals. If moving an electron from oxygen to metal costs less than $U$, that charge-transfer energy, rather than $U$, sets the scale of the gap. Hopping between metal and oxygen can shift the value further. Lattice distortion can also change it. The figures above are therefore sizes within a model, not predictions for a compound.

They do bear on switching. In this regime, heating through the spin-ordering temperature does not by itself close the gap. Nor does a moderate field. At 1 MV/cm the potential energy drops by 0.04 eV per site; a drop of $U$ per site would need 100 MV/cm. To gain 2.8 eV from 1 MV/cm, an electron and the hole it leaves must separate by $2.8/0.04=70$ sites, or 28 nm. An oxide device with a gap this large that switches at such fields must draw on something absent here, such as defects, strong heating, a change of filling or a structural change. The conclusion weakens as the gap shrinks. Taking the same 1.2 eV from the two-orbital 1.9 eV leaves about 0.7 eV, which needs about 18 sites at 1 MV/cm and fewer than two at 10 MV/cm.

The argument holds for $U$ well above $2zt$. When the bandwidth is comparable with $U$ or larger, the bound says nothing, and a gap may then depend on magnetic order. The belief fails as a general rule: order can open a gap, but a Mott gap can exist without it.

Numbers in the example were calculated in double precision.
